# Lindemann pressure falloff: from third-order to second-order radical recombination: a program that tests the result

```python
# Result under test: Lindemann falloff of radical association,
#   k = k_a*k_s*M/(k_d + k_s*M) = k_a*x/(1+x),  x = k_s*M/k_d,
# with overall order 2 + 1/(1+x) at fixed temperature and composition.
# k_a: formation of the energized complex (cm3/s); k_d: its dissociation (1/s);
# k_s: its stabilization by bath particles (cm3/s); M: bath density (cm-3).
# Like radicals of density n: product rate k*n^2, radical loss rate 2*k*n^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

# Rough round parameters of a model radical. At 300 K, k is roughly that of
# methyl recombination in argon from about 1 Torr upward; in the low-pressure
# limit the methyl coefficient is several times larger.
k_a = 5e-11
lifetime = 200e-9
k_d = 1 / lifetime
k_s = 3e-10
T = 300.0
n_rad = 1e12
kB = const.k


def density(p_torr, temp):
    return p_torr * const.torr / (kB * temp) * 1e-6


def pressure(dens, temp):
    return dens * 1e6 * kB * temp / const.torr


def lindemann(x):
    return x / (1 + x)


# Original rate equations. Time unit 1/k_d; u = n/n0, y = [complex]/n0,
# a = k_a*n0/k_d.
def evolve(x, a, s_end, method="DOP853", rtol=1e-11):
    def rhs(s, z):
        u, y = z
        return [-2 * a * u * u + 2 * y, a * u * u - (1 + x) * y]
    sol = solve_ivp(rhs, (0, s_end), [1.0, 0.0], method=method,
                    rtol=rtol, atol=1e-18 if method == "DOP853" else 1e-13)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


# Effective coefficient and leading steady-state error from the equations
for x in (0.1, 1.0, 10.0):
    a = 1e-3
    u, y = evolve(x, a, 40 / (1 + x))
    k_ratio = x * y / (a * u * u)
    excess = k_ratio / lindemann(x) - 1
    predicted = 4 * a * u * x / (1 + x) ** 2
    assert abs(excess) < 2e-3
    assert abs(excess / predicted - 1) < 0.02

# Relaxation of the complex population at rate k_d + k_s*M
for x in (0.1, 3.0):
    a, s = 1e-6, 0.7
    u, y = evolve(x, a, s)
    assert abs(y / (a / (1 + x) * (1 - np.exp(-(1 + x) * s))) - 1) < 1e-4


# Overall order: compress the whole mixture at fixed composition
def product_flux(x):
    a = 1e-6 * x
    u, y = evolve(x, a, 40 / (1 + x))
    return x * y * a


for x in (0.01, 0.3, 1.0, 10.0):
    h = 0.05
    slope = np.log(product_flux(x * np.exp(h)) / product_flux(x * np.exp(-h)))
    assert abs(slope / (2 * h) - (2 + 1 / (1 + x))) < 2e-3

# Long decay of the radicals, through one half-life
a_example = k_a * n_rad / k_d
for x in (0.1, 10.0):
    s_half = 1 / (2 * a_example * lindemann(x))
    u, y = evolve(x, a_example, s_half, "Radau", 1e-8)
    assert abs(u - 0.5) < 1e-4


# Survival picture: a stabilizing collision comes before dissociation
def stabilized(x):
    return quad(lambda s: x * np.exp(-x * s) * np.exp(-s), 0, np.inf,
                epsabs=1e-12, epsrel=1e-11)[0]


for x in (0.05, 1.0, 9.0):
    assert abs(stabilized(x) - lindemann(x)) < 1e-8
    assert abs(1 / stabilized(x) - (1 + 1 / x)) < 1e-5


def numeric_order(x, h=0.01):
    ratio = stabilized(x * np.exp(h)) / stabilized(x * np.exp(-h))
    return 2 + np.log(ratio) / (2 * h)


x_29 = brentq(lambda x: numeric_order(x) - 2.9, 0.02, 1)
x_21 = brentq(lambda x: numeric_order(x) - 2.1, 1, 30)
assert abs(x_29 * 9 - 1) < 1e-3 and abs(x_21 / 9 - 1) < 1e-3

# Weak collisions: explicit sum over unsuccessful collisions
beta = 0.3
for x in (0.2, 5.0):
    hit = x / (1 + x)
    total = sum(hit * beta * (hit * (1 - beta)) ** j for j in range(400))
    assert abs(total - lindemann(beta * x)) < 1e-10

# Radiation beside collisions: absorbing Markov chain
x_col, x_radiative = 0.7, 0.2
generator = np.zeros((4, 4))
generator[:, 0] = [-(1 + x_col + x_radiative), 1, x_col, x_radiative]
final = expm(60 * generator)[:, 0]
assert abs(final[2] + final[3] - lindemann(x_col + x_radiative)) < 1e-10

# Spread of lifetimes: energy density e^2*exp(-e)/2 (e in units of kB*T),
# lifetime proportional to exp(-r*e), r = kB*T/W
W_eV = 0.03


def energy_mean(func):
    return quad(lambda e: 0.5 * e * e * np.exp(-e) * func(e), 0, 60,
                epsabs=1e-13, epsrel=1e-10, limit=200)[0]


def spread_ratio(temp):
    return kB * temp / (W_eV * const.e)


def mean_life(temp):
    r = spread_ratio(temp)
    return energy_mean(lambda e: np.exp(-r * e))


for temp in (300.0, 500.0):
    assert abs(mean_life(temp) * (1 + spread_ratio(temp)) ** 3 - 1) < 1e-7

r300, life300 = spread_ratio(T), mean_life(T)


def broadening(x):
    def survive(e):
        z = x * np.exp(-r300 * e) / life300
        return z / (1 + z)
    return energy_mean(survive) / lindemann(x)


x_grid = np.logspace(-3, 4, 141)
F_grid = np.array([broadening(x) for x in x_grid])
assert np.all(F_grid < 1)
assert broadening(1e-5) > 0.999 and broadening(1e6) > 0.999
i_min = int(np.argmin(F_grid))

# Wall loss: mean speed and one-way flux from the Maxwell distribution
mass = 15.03 * const.atomic_mass
speed = np.sqrt(8 * kB * T / (np.pi * mass))
v_th = np.sqrt(kB * T / mass)
mean_v = v_th * quad(lambda v: np.sqrt(2 / np.pi) * v**3
                     * np.exp(-v * v / 2), 0, 20)[0]
one_way = v_th * quad(lambda v: v * np.exp(-v * v / 2)
                      / np.sqrt(2 * np.pi), 0, 20)[0]
assert abs(mean_v / speed - 1) < 1e-7
assert abs(one_way / (speed / 4) - 1) < 1e-7
gap_cm, wall_prob = 3.0, 1e-3
wall_rate = wall_prob * (speed * 100 / 4) * 2 / gap_cm

# Worked example
M_half = k_d / k_s
p_half = pressure(M_half, T)
k_0 = k_a * k_s / k_d
print(f"Association coefficient k_a = k_inf: {k_a:.2e} cm3/s")
print(f"Complex lifetime: {lifetime*1e9:.0f} ns; k_d: {k_d:.2e} 1/s")
print(f"Stabilization coefficient k_s: {k_s:.2e} cm3/s")
print(f"Gas temperature: {T:.0f} K; radical density: {n_rad:.1e} cm-3")
print(f"Low-pressure coefficient k_0: {k_0:.2e} cm6/s")
print(f"Half density M_half: {M_half:.3e} cm-3")
print(f"Half pressure: {p_half:.3f} Torr = {p_half*const.torr:.1f} Pa")
print(f"Order 2.9 at {x_29*p_half:.4f} Torr; 2.1 at {x_21*p_half:.2f} Torr")
print(f"Pressure ratio between these orders: {x_21/x_29:.1f}")
for p in (0.01, 0.1, 1.0, 10.0, 100.0):
    M = density(p, T)
    x = k_s * M / k_d
    k = k_a * lindemann(x)
    print(f"p = {p:g} Torr: M = {M:.3e} cm-3, x = {x:.4f}")
    print(f"   k = {k:.3e} cm3/s, order = {2+1/(1+x):.3f}, "
          f"half-life = {1e3/(2*k*n_rad):.2f} ms")
x1 = k_s * density(1.0, T) / k_d
print(f"Third-order law / falloff law at 1 Torr: {1+x1:.3f}")
print(f"Second-order law / falloff law at 1 Torr: {1+1/x1:.3f}")
short_life = 1e-12
p_short = pressure(1 / (short_life * k_s), T)
print(f"Half pressure for a {short_life*1e12:.0f} ps complex: "
      f"{p_short:.2e} Torr")

# Sizes of neglected effects
print(f"Spread model: W = {W_eV:.3f} eV, kB*T/W = {r300:.3f}")
print(f"Spread / single-lifetime k at half pressure: {broadening(1.0):.3f}")
print(f"Smallest such ratio: {F_grid[i_min]:.3f} "
      f"near {x_grid[i_min]*p_half:.2f} Torr")
T_hot = 500.0
life_ratio = mean_life(T_hot) / life300
p_hot = pressure(M_half / life_ratio, T_hot)
print(f"Mean lifetime at {T_hot:.0f} K / at {T:.0f} K: {life_ratio:.3f}")
print(f"k_d/k_s pressure at {T_hot:.0f} K, mean lifetime: {p_hot:.2f} Torr")
print(f"Weak collisions, beta = {beta:.1f}: half pressure "
      f"{p_half/beta:.2f} Torr")
print(f"   k at 1 Torr: {k_a*lindemann(beta*x1):.3e} cm3/s")
print(f"Gap: {gap_cm:.1f} cm; wall loss probability: {wall_prob:.1e}")
print(f"Radical mean speed: {speed:.1f} m/s; wall loss: {wall_rate:.2f} 1/s")
c = wall_rate / (2 * n_rad * k_a)
p_wall = p_half * c / (1 - c)
print(f"Volume loss equals wall loss at: {p_wall:.4f} Torr")
A_r = 100.0
print(f"Radiative rate (rough): {A_r:.0f} 1/s; equals collisional "
      f"at {pressure(A_r/k_s, T):.2e} Torr")
print(f"   radiative floor of k: {k_a*A_r/(k_d+A_r):.2e} cm3/s")
n_e, k_e = 1e10, 1e-7
print(f"Electron density: {n_e:.0e} cm-3; impact coefficient: {k_e:.0e} cm3/s")
print(f"   electron-impact rate / k_d: {n_e*k_e/k_d:.1e}")
flight = speed / np.sqrt(2) * lifetime * 100
print(f"Free-flight length of the complex in one lifetime: {flight:.4f} cm")
print(f"Steady-state relative error at half pressure: {a_example:.1e}")
print(f"Radical fraction of the gas at 0.01 Torr: "
      f"{n_rad/density(0.01, T):.2e}")
E_bond, prefactor = 3.8, 1e17
k_back = prefactor * np.exp(-E_bond * const.e / (kB * T_hot))
print(f"Bond energy (rough): {E_bond:.1f} eV; prefactor: {prefactor:.0e} 1/s")
print(f"   product dissociation at {T_hot:.0f} K: {k_back:.1e} 1/s")
print("checks complete")
```

It prints:

```
Association coefficient k_a = k_inf: 5.00e-11 cm3/s
Complex lifetime: 200 ns; k_d: 5.00e+06 1/s
Stabilization coefficient k_s: 3.00e-10 cm3/s
Gas temperature: 300 K; radical density: 1.0e+12 cm-3
Low-pressure coefficient k_0: 3.00e-27 cm6/s
Half density M_half: 1.667e+16 cm-3
Half pressure: 0.518 Torr = 69.0 Pa
Order 2.9 at 0.0575 Torr; 2.1 at 4.66 Torr
Pressure ratio between these orders: 81.0
p = 0.01 Torr: M = 3.219e+14 cm-3, x = 0.0193
   k = 9.474e-13 cm3/s, order = 2.981, half-life = 527.79 ms
p = 0.1 Torr: M = 3.219e+15 cm-3, x = 0.1931
   k = 8.093e-12 cm3/s, order = 2.838, half-life = 61.78 ms
p = 1 Torr: M = 3.219e+16 cm-3, x = 1.9313
   k = 3.294e-11 cm3/s, order = 2.341, half-life = 15.18 ms
p = 10 Torr: M = 3.219e+17 cm-3, x = 19.3130
   k = 4.754e-11 cm3/s, order = 2.049, half-life = 10.52 ms
p = 100 Torr: M = 3.219e+18 cm-3, x = 193.1300
   k = 4.974e-11 cm3/s, order = 2.005, half-life = 10.05 ms
Third-order law / falloff law at 1 Torr: 2.931
Second-order law / falloff law at 1 Torr: 1.518
Half pressure for a 1 ps complex: 1.04e+05 Torr
Spread model: W = 0.030 eV, kB*T/W = 0.862
Spread / single-lifetime k at half pressure: 0.780
Smallest such ratio: 0.774 near 0.82 Torr
Mean lifetime at 500 K / at 300 K: 0.446
k_d/k_s pressure at 500 K, mean lifetime: 1.93 Torr
Weak collisions, beta = 0.3: half pressure 1.73 Torr
   k at 1 Torr: 1.834e-11 cm3/s
Gap: 3.0 cm; wall loss probability: 1.0e-03
Radical mean speed: 650.1 m/s; wall loss: 10.83 1/s
Volume loss equals wall loss at: 0.0629 Torr
Radiative rate (rough): 100 1/s; equals collisional at 1.04e-05 Torr
   radiative floor of k: 1.00e-15 cm3/s
Electron density: 1e+10 cm-3; impact coefficient: 1e-07 cm3/s
   electron-impact rate / k_d: 2.0e-04
Free-flight length of the complex in one lifetime: 0.0092 cm
Steady-state relative error at half pressure: 1.0e-05
Radical fraction of the gas at 0.01 Torr: 3.11e-03
Bond energy (rough): 3.8 eV; prefactor: 1e+17 1/s
   product dissociation at 500 K: 5.0e-22 1/s
checks complete
```
